\section*{Why confinement raises the electron g factor in GaAs wells}

\section{A small number left by two large ones}

In bulk GaAs the conduction electron has $g\approx-0.44$. In the model solved here, a GaAs well 6~nm wide has $g=+0.04$ for a magnetic field in the plane of the well and $g=-0.17$ for a field along the growth axis. The free electron has $g_0=2.0023$. Why should 6~nm of confinement, which raises the electron's energy by 62~meV, reverse the sign of a magnetic moment?

The sign is delicate because $g$ is the difference of two numbers near 2. One is the spin part. The other comes from a circulating current that spin--orbit coupling ties to the spin, and whose moment opposes that of the spin. In the bulk the current slightly wins. Confinement does not stop it. In the 6~nm well with an in-plane field it weakens it by some twenty per cent, just enough for the spin to win; for a field along the growth axis the weakening is smaller and the sign stays negative. Rising energy is one cause of the weakening; for the in-plane field in this well it supplies about a third of the rise of $g$. With the barrier parameters adopted below this is less than the interfaces supply; other barrier parameters can reverse that ranking.

\section{The model}

Energies are in eV and lengths in nm, the natural units here. Let $\gamma=\hbar^2/2m_0$, with $m_0$ the free-electron mass; masses $m$ are in units of $m_0$. The electron has charge $-e$, so its kinetic wave vector is $\mathbf k=-i\nabla+e\mathbf A/\hbar$. With $\mathbf b=e\mathbf B/\hbar$,
\begin{equation}
\mathbf k\times\mathbf k=-i\mathbf b,\qquad \mu_BB=\gamma b,
\label{comm}
\end{equation}
the second relation because $\mu_B=e\hbar/2m_0$. The Zeeman energy is $+\tfrac12 g\mu_B\,\boldsymbol\sigma\cdot\mathbf B$.

In the eight-band Kane model the state has a conduction spinor $f$, multiplying an $s$-like Bloch function, and three valence spinors $\chi_i$, multiplying $p$-like functions $X,Y,Z$. They are coupled by $P$, with $P^2=\gamma E_P$. Leaving the Pauli term aside for the moment,
\begin{align}
Ef&=(E_c+c\gamma k^2)f+k_iP\chi_i,\\
E\chi_i&=(H_v)_{ij}\chi_j+Pk_if,\qquad
H_v=E_v-\tfrac{\Delta}{3}+\tfrac{\Delta}{3}\,\mathbf L\cdot\boldsymbol\sigma ,
\end{align}
where repeated indices are summed and $(L_l)_{ij}=-i\epsilon_{lij}$ is the angular momentum of the $p$ functions. The constant $c$ stands for remote bands and the free-electron kinetic energy. Remote bands also add a constant $\delta g$ to the conduction spin. Both are taken equal in well and barrier. Remote-band terms in the valence block, strain and bulk inversion asymmetry are left out, and the interfaces are abrupt. Where $P$ changes with position, the order of $P$ and $k_i$ written above is a further assumption of the model: it makes $f$ continuous, whereas the opposite order would make $Pf$ continuous and change the interface term derived below.

The inputs are model parameters adopted to represent the two materials, not precise measured values: for GaAs a gap of 1.52~eV, $\Delta=0.34$~eV, $E_P=28.8$~eV and $m=0.067$; for an AlGaAs barrier with about one third aluminium, a gap of 1.94~eV, $\Delta=0.32$~eV and $E_P=26.0$~eV. The conduction edge steps up by $V=0.26$~eV and the valence edge down by 0.16~eV. Energy is counted from the GaAs conduction edge.

\section{Where the opposing moment comes from}

The operator $\mathbf L\cdot\boldsymbol\sigma$ equals $j(j+1)-\tfrac{11}{4}$, which is $1$ for $j=\tfrac32$ and $-2$ for $j=\tfrac12$. The valence levels are therefore $E_v$ and $E_v-\Delta$. Let
\begin{equation}
r_1=\frac1{E-E_v},\qquad r_2=\frac1{E-E_v+\Delta}.
\end{equation}
The resolvent $R=(E-H_v)^{-1}$ has eigenvalues $r_1$ and $r_2$. Writing $R=u+v\,\mathbf L\cdot\boldsymbol\sigma$ requires $u+v=r_1$ and $u-2v=r_2$, so
\begin{equation}
u=\frac{2r_1+r_2}{3},\qquad v=\frac{r_1-r_2}{3}.
\end{equation}
Now $\chi_i=R_{ij}Pk_jf$ with $R_{ij}=u\delta_{ij}-iv\epsilon_{lij}\sigma_l$. Inserting this in the conduction equation gives
\begin{equation}
Ef=\bigl[E_c+k_i(c\gamma+P^2u)k_i-i\epsilon_{lij}\,k_i\,w\,k_j\,\sigma_l\bigr]f,
\qquad w=P^2v .
\label{reduced}
\end{equation}
In a uniform material the scalar term is $\gamma k^2/m$ with $1/m=c+E_Pu$. The last term is $-iw(\mathbf k\times\mathbf k)\cdot\boldsymbol\sigma=-w\,\mathbf b\cdot\boldsymbol\sigma$ by Eq.~(\ref{comm}). Setting it equal to $\tfrac12K\gamma\,\mathbf b\cdot\boldsymbol\sigma$ defines the orbital part of $g$:
\begin{equation}
K=-\frac{2w}{\gamma}=-2E_Pv=-\frac{2E_P\Delta}{3(E-E_v)(E-E_v+\Delta)} .
\label{K}
\end{equation}
It is negative, and it vanishes without spin--orbit splitting, because the two valence levels then contribute circulations that cancel.

At the GaAs band edge $K=-\tfrac23(28.8)(0.34)/(1.52\times1.86)=-2.309$. The bulk values $m=0.067$ and $g=-0.44$ then fix $c=-2.867$ and $\delta g=-0.44-2.0023+2.3090=-0.133$.

Equation~(\ref{K}) contains the energy effect. A higher conduction energy lies further from both valence levels, so the valence amplitudes per unit wave vector, $Pr_1$ and $Pr_2$, are smaller, and their difference shrinks as well:
\begin{equation}
\frac{dK}{dE}=-K(r_1+r_2)>0 .
\end{equation}
At the band edge this is $2.309\,(1/1.52+1/1.86)=2.76$ per eV. For 62~meV it predicts a rise of 0.17; the full expression gives 0.16. Starting from $-0.44$, that falls far short of zero.

\section{The confined state}

At zero field and zero in-plane wave vector, Eq.~(\ref{reduced}) becomes $-\gamma(f'/m)'+E_cf=Ef$, with $m$ evaluated at the energy $E$ in each material. Integrating across an interface shows that $f'/m$ is continuous, as is $f$. The ground state is $\cos qz$ inside and $\cos(qL/2)\,e^{-\kappa(|z|-L/2)}$ outside, with
\begin{equation}
q^2=\frac{m_wE}{\gamma},\qquad \kappa^2=\frac{m_b(V-E)}{\gamma},\qquad
\tan\frac{qL}{2}=\frac{\kappa m_w}{q m_b},
\label{well}
\end{equation}
where $w$ and $b$ as subscripts mean well and barrier. The integral of $f^2$ is $L/2+\sin(qL)/2q$ inside and $\cos^2(qL/2)/\kappa$ outside. From here on $f$ is divided by the square root of their sum, so that $\int f^2dz=1$. For $L=6$~nm the energy is 61.7~meV, and the barrier holds a share $p_b=0.0875$ of $f^2$.

\section{Two field directions, two orbital moments}

In a layered structure $w$ depends on $z$. Since $k_i w=wk_i-i\,\partial_iw$, the spin term in Eq.~(\ref{reduced}) becomes
\begin{equation}
-i\epsilon_{lij}k_iwk_j\sigma_l
=-w\,\mathbf b\cdot\boldsymbol\sigma-w'(\hat{\mathbf z}\times\mathbf k)\cdot\boldsymbol\sigma,
\qquad (\hat{\mathbf z}\times\mathbf k)\cdot\boldsymbol\sigma=k_x\sigma_y-k_y\sigma_x .
\label{layer}
\end{equation}

For a field along $z$, the second term has no first-order effect: $w'$ is odd in $z$ while $f^2$ is even. What remains is the average
\begin{equation}
O_z=\langle K\rangle=(1-p_b)K_w+p_bK_b .
\end{equation}
In second order the term mixes in odd subbands. Because $k_x$ and $k_y$ scale as $\sqrt b$, this leaves a correction to $g_z$. For the lowest Landau level it is $-(K_b-K_w)^2\,m_w\,f(L/2)^2\sin(qL)/(2qN)$, with the norm $N$ defined below: $-0.002$ at 6~nm and $-0.003$ at 3.8~nm. The values of $g_z$ quoted from here on omit it unless stated.

For a field along $y$, take $\mathbf A=(Bz,0,0)$. At the subband minimum $k_x=bz$ and $k_y=0$. Both terms of Eq.~(\ref{layer}) now act, and they add up to $-b(w+zw')\sigma_y=-b(zw)'\sigma_y$. The scalar term $k_x^2$ is of order $b^2$ and does not depend on spin. Hence
\begin{equation}
O_\parallel=\int f^2\,\frac{d(zK)}{dz}\,dz
=\langle K\rangle+(K_b-K_w)\,L\,f(L/2)^2 .
\label{Opar}
\end{equation}
The last term arises because $K$ jumps by $K_b-K_w$ at $L/2$ and by the opposite amount at $-L/2$; multiplied by $z$, the two jumps add.

An integration by parts shows what flows. The orbital energy is
\begin{equation}
-b\,\sigma_y\int f^2(zw)'dz=b\int z\,J(z)\,dz,\qquad J=\sigma_y\,w\,(f^2)' .
\end{equation}
A vector potential $A_x$ couples to the velocity along $x$, so $J/\hbar$ is the density of that velocity, apart from a division by the norm $N$ derived in the next section. The electron streams one way along $x$ on one flank of its probability density and the other way on the opposite flank. For $\sigma_y=+1$ the integral is negative, since $(f^2)'<0$ at $z>0$. The moment therefore opposes that of the spin.

This picture explains the interface term. The weight of each region in the moment is the integral of $-z(f^2)'$ over it, and for the two barriers together this is
\begin{equation}
-2\int_{L/2}^{\infty}z\,(f^2)'\,dz=L f(L/2)^2+p_b .
\end{equation}
In the 6~nm well it equals $0.356+0.088=0.44$. The barriers hold 9\% of the probability but have 44\% of this geometric weight, because more than a quarter of the fall of $f^2$ takes place there, at the longest lever arm. In the barriers the current is weaker for a given slope: $K_b=-1.545$ against $K_w=-2.148$. Their share of the orbital moment itself is therefore smaller, about 36\%, and the total moment is reduced.

\section{Normalization}

The confined state also contains valence components, $\chi_i=-iPR_{iz}f'$. Acting on $Z$ with spin state $s$,
\begin{equation}
R\,Zs=u\,Zs+v\,(iX\sigma_y-iY\sigma_x)s .
\end{equation}
The squared norm is $u^2+2v^2$, so the whole state has norm
\begin{equation}
N=1+\int P^2(u^2+2v^2)f'^2dz .
\end{equation}
This $N$ divides every first-order energy. In the reduced equation it appears because the effective Hamiltonian depends on $E$, and $-\partial R/\partial E=R^2$.

The Pauli term $\tfrac12g_0\mu_B\boldsymbol\sigma\cdot\mathbf B$ acts on all components. If the spin points along $z$, both $v$ terms reverse it, and the valence spin density is proportional to $u^2-2v^2$. If it points along $y$, the $X$ term keeps it and the $Y$ term reverses it, which leaves $u^2$. The spin expectations are
\begin{equation}
S_z=\frac{1+\int P^2(u^2-2v^2)f'^2dz}{N},\qquad
S_\parallel=\frac{1+\int P^2u^2f'^2dz}{N},
\end{equation}
and the $g$ factor for either direction is
\begin{equation}
g=g_0S+\frac{\delta g+O}{N}.
\label{g}
\end{equation}
Valence admixture thus dilutes the conduction-band orbital moment, while the spin moment stays almost whole because valence components carry spin too.

\section{Reading the 6 nm well}

Here $N=1.0275$ and $\langle K\rangle=-2.1477+0.0527=-2.0950$. The interface term is $0.6030\times0.356=0.215$, so $O_\parallel=-1.880$. With $S$ set to 1,
\begin{align}
g_\parallel&\approx2.002-\frac{0.133+1.880}{1.0275}=0.043,\\
g_z&\approx2.002-\frac{0.133+2.095}{1.0275}=-0.166 .
\end{align}
The small departure of $S$ from 1 brings these to $0.042$ and $-0.167$; the subband mixing takes the second to $-0.169$. The orbital part for the in-plane field has gone from $-2.31$ to $-1.88$: weakened by 19\%, not extinguished.

Applied in order, the causes divide the in-plane rise of 0.482 from the bulk value as follows: 0.161 from the larger energy denominators, 0.053 from penetration into the barrier, 0.215 from the interface term and 0.054 from normalization. Energy, applied first, accounts for one third; applied last, to $K$ in well and barrier alike, it would account for 28\%, so the division is a guide rather than a unique decomposition. To reach $g=0$ by that effect alone, the electron would need 187~meV, three times what this well gives it.

In wide wells the other contributions grow with confinement energy too. In a deep well, $E\ll V$, the ground state has $f(L/2)^2\approx(2/L)\cos^2(qL/2)$, and Eq.~(\ref{well}) gives $\cos(qL/2)\approx qm_b/(\kappa m_w)$. Therefore
\begin{equation}
L f(L/2)^2\approx2\,\frac{q^2m_b^2}{\kappa^2m_w^2}
\approx2\,\frac{m_b}{m_w}\,\frac{E}{V},\qquad
p_b=\frac{f(L/2)^2}{\kappa}=\frac{L f(L/2)^2}{\kappa L}.
\end{equation}
In this limit the interface term is linear in $E$, like the energy effect, so in wide wells $g$ roughly follows the energy. The 6~nm well is already outside the limit: the last estimate gives $Lf(L/2)^2\approx0.60$, while the actual value is 0.356. Penetration is smaller by the factor $1/\kappa L$. If $V$ grows while $K_b-K_w$ stays fixed, both terms vanish, and the energy effect and dilution remain.

\section{The zero crossing}

For both directions $g$ rises steadily as the well narrows from 20 to 3~nm. It crosses zero at 3.8~nm for a field along the growth axis and at 6.6~nm for a field in the plane. One third of the trace, $(2g_\parallel+g_z)/3$, crosses at 5.6~nm, but this is a summary of the tensor, not the result of one measurement. For a field at angle $\theta$ to the growth axis the splitting is governed by $\sqrt{g_z^2\cos^2\theta+g_\parallel^2\sin^2\theta}$, which is not zero when both components differ from zero. A crossing width therefore has a meaning only together with a field direction.

It also depends on barrier parameters that are not sharply known. If the barrier is given the $E_P$ and $\Delta$ of GaAs, its current is stronger, less moment is lost, and the crossings move to 3.4 and 5.0~nm. This one change of barrier parameters moves the in-plane crossing by 1.6~nm. It also makes $g_\parallel=-0.07$ in the 6~nm well and puts the interface term, 0.12, below the energy effect, 0.17. The order of $P$ and $k_i$ matters as well: for $c=0$, the opposite order lowers $g_\parallel$ at 6~nm by 0.06 and moves the in-plane crossing from 7.1 to 6.2~nm. The model therefore fixes only the scale of the crossing width.

\section{Toward 2, but not to 2}

As $L\to0$ the state spreads into the barrier: $p_b\to1$, $E\to V$, $f'\to0$ and $Lf(L/2)^2\to0$. Equation~(\ref{g}) then gives the bulk value of the barrier,
\begin{equation}
g\to g_0+\delta g+K_b(V)=2.002-0.133-1.265=0.604 ,
\end{equation}
for both directions. At $L=0.05$~nm the formula is within 0.001 of it; this shows the mathematical limit, since an envelope description has no meaning at such a width. Confinement drives $g$ toward 2 in the sense of direction. By Eq.~(\ref{K}), $K$ itself would vanish as $1/E^2$ at energies far above the gap, but a finite barrier stops the rise long before, and a model with constant $\delta g$ does not hold there.

\section{How far the reduction can be trusted}

The reduced formula was tested against diagonalization of the full eight-band Hamiltonian on a grid, with a field of 0.2~T. These runs used $c=0$ or $1$ rather than the fitted value, so their $g$ values differ from those above; the fitted $c$ itself was not run in the full matrix. For the in-plane field the two agree within 0.0001. For the growth-axis field they differ by up to 0.0015, a difference that contains the neglected subband mixing, grid error and the effect of the finite field. These contributions partly cancel: at $L=4$~nm and $c=0$ the mixing is $-0.0026$, while grid error and finite field add about $+0.0005$ and $+0.0006$. The difference is therefore not a bound on the mixing alone. The current profile $w(f^2)'$ matches that of the full eigenvectors to better than $10^{-4}$ of its maximum. With $\Delta=0$ and $\delta g=0$ the full calculation returns 2.0023: without spin--orbit coupling there is no opposing moment. The values are listed in the numerical output.

These comparisons confirm the algebra within the Kane model, not the model itself. Remote-band terms in the valence block, graded interfaces and strain can shift $g$ by amounts not computed here, and since $g$ near the crossing is a small difference of large terms, a shift of a few hundredths moves the crossing by some tenths of a nanometre.

\section*{Numbers as computed}
\begin{verbatim}
GaAs gap, Delta, Ep (eV): 1.52 0.34 28.8
barrier gap, Delta, Ep (eV): 1.94 0.32 26.0
conduction, valence offsets (eV): 0.26 0.16
GaAs bulk mass (m_e), bulk g: 0.067 -0.44
free-electron g: 2.0023
fitted c, fitted dg: -2.867 -0.1333
orbital g at GaAs band edge: -2.3090
Full eight-band test: L (nm), c, field axis, g full, g formula
  4.0 0 y 0.2582 0.2581
  largest relative current error: 2.6e-05
  4.0 0 z 0.0068 0.0083
  6.0 1 y 0.0838 0.0838
  largest relative current error: 3.3e-05
  6.0 1 z -0.1378 -0.1372
full g with Delta = 0, dg = 0: 2.0023
L (nm), E (meV), g growth axis, g in plane
   3 126.6 0.096 0.347
   4 97.1 -0.021 0.227
   5 76.5 -0.105 0.126
   6 61.7 -0.167 0.042
   8 42.4 -0.250 -0.081
  10 30.9 -0.300 -0.165
  15 16.5 -0.365 -0.282
  20 10.2 -0.393 -0.339
6 nm well: K well, K barrier: -2.1477 -1.5447
6 nm well: barrier share of f^2: 0.0875
6 nm well: norm N: 1.0275
6 nm well: rise of in-plane g: 0.4824
  from energy: 0.1613
  from penetration: 0.0527
  from interfaces: 0.2149
  from valence dilution: 0.0535
zero crossing, growth-axis field (nm): 3.79
zero crossing, in-plane field (nm): 6.60
zero crossing, one third of trace (nm): 5.61
With the GaAs Ep and Delta in the barrier:
  crossing, growth-axis field (nm): 3.42
  crossing, in-plane field (nm): 5.00
energy for g = 0 by energy effect alone (meV): 186.6
barrier bulk g: 0.6039
g at L = 0.05 nm, growth, plane: 0.6035 0.6039
\end{verbatim}
